# The mean-value point of the simple cubic lattice and its error

## Problem

A calculation for a crystal needs the average of a periodic function \(f(\mathbf k)\), such as the energy of the filled bands, over the Brillouin zone. Consider a simple cubic lattice with constant \(a\) and lattice vectors \(\mathbf R=a(n_1,n_2,n_3)\), where the \(n_i\) are integers. Group these vectors into shells of equal length and define the shell harmonic

\[
A_m(\mathbf k)=\sum_{\mathbf R\in\text{shell }m}e^{i\mathbf k\cdot\mathbf R}.
\]

The first four shells are formed by \((1,0,0)a\), \((1,1,0)a\), \((1,1,1)a\) and \((2,0,0)a\), each with all permutations and signs. They have 6, 12, 8 and 6 members.

**(a)** The average is replaced by the value at the single point

\[
\mathbf k^*=\frac{\pi}{2a}(1,1,1).
\]

Show that this integrates the first three harmonics exactly and the fourth wrongly. Could another single point integrate all four?

**(b)** How large is the resulting error in the band energy of a cubic perovskite oxide?

For (b), take a metal atom on each lattice site and an oxygen atom midway between neighbouring metals. The metal orbital \(d_{xy}\) lies at energy \(D\) above the oxygen \(p\) level, which is the zero of energy. It couples with hopping \(t\) to \(p_y\) on the oxygens along \(x\), and to \(p_x\) on those along \(y\). The orbitals \(d_{yz}\) and \(d_{zx}\) behave likewise. Rough values in the regime of SrTiO\(_3\) are \(a=3.9\) Å, \(D=3.2\) eV and \(t=1.0\) eV.

The orbital \(d_{xy}\) is odd in \(x\), so its couplings to the oxygens at \(\pm a/2\) have opposite signs. Their Bloch sum is

\[
g_x=t\left(e^{ik_xa/2}-e^{-ik_xa/2}\right)=2it\sin\frac{k_xa}{2},
\]

and \(g_y\) has the same form. The three coupled orbitals give the characteristic equation

\[
E\left[E(E-D)-|g_x|^2-|g_y|^2\right]=0.
\]

One root is a nonbonding band at \(E=0\). The lower root of the bracket is the filled bonding band. With \(c_i=\cos k_ia\) and \(\sin^2(k_ia/2)=(1-c_i)/2\), it is

\[
E_{xy}=\frac D2-\sqrt{u_0-w},\qquad
u_0=\frac{D^2}{4}+4t^2,\qquad w=2t^2(c_x+c_y).
\]

The quantity to be averaged is the energy of the three bonding bands with two spins, per formula unit:

\[
F=2(E_{xy}+E_{yz}+E_{zx}).
\]

## A first estimate by scaling

At \(\mathbf k^*\) every \(k_ia\) equals \(\pi/2\), so every \(c_i\) is zero and \(w=0\). The zone average of \(w\) is also zero. A term linear in \(w\) therefore causes no error, and the error must begin with \(w^2\).

The size of \(w\) is set by \(t^2\), and the square root varies on the scale \(u_0\). The only combination of \(w^2\) and a power of \(u_0\) that has the dimension of energy is \(t^4/u_0^{3/2}\). For six filled bands, counting spin,

\[
|\text{error}|\sim\frac{6t^4}{u_0^{3/2}}.
\]

Here \(u_0=2.56+4.00=6.56\) eV\(^2\) and \(\sqrt{u_0}=2.561\) eV, so \(u_0^{3/2}=16.80\) eV\(^3\). The estimate is \(6/16.80\approx0.36\) eV. Scaling fixes neither the sign nor the numerical factor.

## Exact solution

### The four harmonics

Write \(f\) as a Fourier series, assumed absolutely convergent:

\[
f(\mathbf k)=\sum_{\mathbf R}f_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}.
\]

The zone average of \(e^{in_1k_xa}\) over one period is 1 for \(n_1=0\) and 0 for any other integer. The same holds for the other components. The average of \(f\) is therefore \(f_0\), and every shell harmonic with \(\mathbf R\ne0\) averages to zero.

Adding the exponentials for opposite signs of each component turns them into cosines:

\[
\begin{aligned}
A_1&=2(c_x+c_y+c_z),\\
A_2&=4(c_xc_y+c_yc_z+c_zc_x),\\
A_3&=8c_xc_yc_z,\\
A_4&=2\sum_i\cos 2k_ia=4(c_x^2+c_y^2+c_z^2)-6.
\end{aligned}
\]

The last form uses \(\cos2\theta=2\cos^2\theta-1\). At \(\mathbf k^*\) all three \(c_i\) vanish, hence

\[
A_1=A_2=A_3=0,\qquad A_4=-6.
\]

The first three values equal the zone averages. The fourth does not, and it is as far below the average as it can be, because each \(\cos2k_ia\) has its minimum, \(-1\).

### No single point integrates all four harmonics

Squaring the first harmonic gives

\[
A_1^2=4(c_x^2+c_y^2+c_z^2)+8(c_xc_y+c_yc_z+c_zc_x).
\]

The second term is \(2A_2\). Solving for the sum of squares and inserting it in \(A_4\) yields

\[
A_4=A_1^2-2A_2-6.
\]

Wherever the first two harmonics vanish, the fourth is \(-6\). No single point can integrate all four. A given continuous real function does equal its average at some point of the zone, but that point depends on the function and is not known in advance.

The point is also unique up to symmetry. The numbers \(c_x,c_y,c_z\) are the roots of

\[
s^3-(c_x+c_y+c_z)s^2+(c_xc_y+c_yc_z+c_zc_x)s-c_xc_yc_z=0.
\]

If \(A_1=A_2=A_3=0\), this becomes \(s^3=0\), and all three cosines are zero. Each \(k_ia\) is then \(\pm\pi/2\), up to multiples of \(2\pi\).

### The full error series

Suppose that \(f\) is even in each component of \(\mathbf k\) separately. The series then contains products of \(\cos(n_ik_ia)\). At \(\mathbf k^*\) a factor with odd \(n_i\) is \(\cos(n_i\pi/2)=0\), so vectors with any odd component drop out. If all components are even, write them as \(2n_i\). Each factor is then \(\cos(n_i\pi)=(-1)^{n_i}\), and

\[
f(\mathbf k^*)-f_0=\sum_{\mathbf n\ne0}(-1)^{n_1+n_2+n_3}f_{2a\mathbf n}.
\]

The shortest surviving vectors form the fourth shell. For a function with full cubic symmetry their six coefficients are equal, and they contribute \(-6f_{200}\).

### The band energy

At \(\mathbf k^*\) the energy follows by hand:

\[
F(\mathbf k^*)=6\left(\frac D2-\sqrt{u_0}\right)=6(1.6-2.5612)\ \text{eV}=-5.767\ \text{eV}.
\]

For the average, expand the root in \(w\). The series converges because \(|w|\le4t^2<u_0\):

\[
\sqrt{u_0-w}=\sqrt{u_0}-\frac{w}{2u_0^{1/2}}-\frac{w^2}{8u_0^{3/2}}-\frac{w^3}{16u_0^{5/2}}-\frac{5w^4}{128u_0^{7/2}}-\dots
\]

Odd powers of \(w\) average to zero, because \(w\) changes sign when both \(k_xa\) and \(k_ya\) are shifted by \(\pi\). For the second power, \(\langle c_x^2\rangle=\langle c_y^2\rangle=1/2\) and \(\langle c_xc_y\rangle=0\), so

\[
\langle w^2\rangle=4t^4\left(\tfrac12+\tfrac12\right)=4t^4.
\]

To this order the average root is \(\sqrt{u_0}-t^4/(2u_0^{3/2})\). The root enters \(E_{xy}\) with a minus sign. The value at \(\mathbf k^*\) minus the average is therefore \(-t^4/(2u_0^{3/2})\) per band and spin, and for all six

\[
F(\mathbf k^*)-\langle F\rangle\approx-\frac{3t^4}{u_0^{3/2}}=-\frac{3}{16.80}\ \text{eV}=-0.179\ \text{eV}.
\]

This leading error belongs entirely to the fourth shell, as the decomposition

\[
(c_x+c_y)^2=1+\tfrac12(\cos2k_xa+\cos2k_ya)+2c_xc_y
\]

shows. At \(\mathbf k^*\) the product \(c_xc_y\) is correctly zero, while the double-angle terms give \(-1\) instead of their average, zero.

Numerical quadrature of the band formula, without the expansion, gives

\[
\langle F\rangle=-5.575\ \text{eV},\qquad
F(\mathbf k^*)-\langle F\rangle=-0.192\ \text{eV}=-0.0071\ \text{hartree}.
\]

The magnitude of the error is 3.4 per cent of the average \(F\).

## Comparison of the estimate and the solution

The scaling estimate, 0.36 eV, is about twice the true magnitude. The leading-order calculation supplies the missing factor \(1/2\), which comes from the Taylor coefficient \(1/8\) multiplied by \(\langle w^2\rangle/t^4=4\).

The remaining difference between \(-0.179\) and \(-0.192\) eV comes from higher even powers. For the fourth power, \(\langle c^4\rangle=3/8\) gives

\[
\langle(c_x+c_y)^4\rangle=2\cdot\tfrac38+6\cdot\tfrac12\cdot\tfrac12=\tfrac94,
\qquad \langle w^4\rangle=16t^8\cdot\tfrac94=36t^8.
\]

Its contribution to the error is \(-6\cdot5\cdot36\,t^8/(128u_0^{7/2})\approx-0.012\) eV, which brings the sum to \(-0.190\) eV.

The negative sign holds for any nonzero \(t\) in this model. The square root is concave, so its average is smaller than the root of the average argument, \(\sqrt{u_0}\). Since \(\mathbf k^*\) uses \(\sqrt{u_0}\), it makes the bonding bands too low.

The Fourier coefficients give the same error divided by shells. With \(f_{200}=0.0340\) eV, the fourth shell contributes \(-0.204\) eV. The \((2,2,0)\) shell returns \(+0.010\) eV and the \((4,0,0)\) vectors \(+0.002\) eV. Longer vectors account for the remaining \(-0.001\) eV.

### Weak coupling

If \(t\ll D\), then \(u_0\approx D^2/4\) and the leading error becomes

\[
-\frac{3t^4}{(D/2)^3}=-\frac{24t^4}{D^3}.
\]

In the same limit \(\sqrt{u_0}\approx D/2+4t^2/D\), so \(F\approx-24t^2/D\). The relative error is \(t^2/D^2\) and vanishes as the bonding becomes weak. The example is outside this limit: \(4t^2=4.00\) eV\(^2\) exceeds \(D^2/4=2.56\) eV\(^2\), and \(t^2/D^2\approx0.10\) would overstate the relative error almost threefold.

### A denser mesh and a larger cell

At the zone centre all sines vanish, so \(F=0\) and the error is \(+5.58\) eV. The point \(\mathbf k^*\) removes most of this error at the same cost of one point.

To improve further, use a shifted \(4\times4\times4\) mesh, with components \(\pm\pi/(4a)\) and \(\pm3\pi/(4a)\). Averaging \(\cos(nk_ia)\) over these four values gives zero unless \(n\) is a multiple of 4, when it gives \((-1)^{n/4}\). The first surviving vectors are now \((4,0,0)a\), and the error falls to \(-0.0021\) eV.

The same number applies to an undistorted cubic supercell of side \(L=2a=7.8\) Å, sampled at its own mean-value point \(\pi/(2L)(1,1,1)\). In the original zone this point stands for the eight points whose components are \(\pi/(4a)\) or \(-3\pi/(4a)\). Because \(F\) is even in each component, their average equals that of the full mesh. The error is again \(-0.0021\) eV per formula unit.

### When the mirrors are lost

A supercell of an amorphous oxide generally has no mirror planes. Time reversal still gives \(f(\mathbf k)=f(-\mathbf k)\), so a real \(f\) is a sum of terms \(\cos(\mathbf k\cdot\mathbf R)\). At \(\mathbf k^*\), with \(a\) now the side of the cubic supercell, each term is

\[
\cos\left[\tfrac{\pi}{2}(n_1+n_2+n_3)\right].
\]

This is zero for an odd sum, so the first and third shells still cause no error. In the second shell, \((1,1,0)a\) gives \(-1\) and \((1,-1,0)a\) gives \(+1\). They cancel only if their coefficients are equal. Including the opposite vectors, this plane contributes \(2(f_{1\bar10}-f_{110})\).

Averaging over the four points with component signs \((+++)\), \((-++)\), \((+-+)\) and \((++-)\) restores the cancellation. For \((1,1,0)a\) the four values are \(-1,+1,+1,-1\), and the other members of the shell likewise give two values of each sign.

### The model beside a real oxide

The \(\pi\) bands alone understate the error for an oxide such as SrTiO\(_3\), because its other two \(d\) orbitals form \(\sigma\) bonds with oxygen. Adding them at 5.2 eV with a rough hopping of \(-2.0\) eV, while \(D\) and \(t\) stay fixed, changes the error from \(-0.19\) to \(-0.51\) eV per formula unit. Adding oxygen–oxygen hoppings of 0.4 and \(-0.1\) eV gives \(-0.52\) eV, or 4.3 per cent of the larger band energy, \(-12.1\) eV. This fuller model has a gap of 2.2 eV, which is low beside the roughly 3 eV of the real material. Even so, its thermal factor \(e^{-E_{\text{gap}}/2kT}\) at 300 K is about \(3\times10^{-19}\), so thermal excitation across the gap is negligible here. The size of the error depends on the rough parameters. Raising both \(d\) levels by 1 eV, which widens the gap to 3.2 eV, changes it to \(-0.40\) eV, or 3.8 per cent, and changes the \(\pi\)-only error to \(-0.13\) eV.

Amorphous films break the mirror symmetry. As a mild stand-in, the oxygen–oxygen hoppings were made 20 per cent stronger along one set of face diagonals and 20 per cent weaker along the other. The one-point error is then \(-0.510\) eV and the four-point error \(-0.520\) eV. The leak of \(+0.010\) eV happens to oppose the fourth-shell error at the point \((+++)\), so that point comes out slightly closer. The sign is not general: the other three points each give \(-0.523\) eV, and with the strong and weak diagonals exchanged the point \((+++)\) gives \(-0.527\) eV. Four points remove the leak but leave the fourth-shell error in place. This small periodic cell does not represent the structure of a real amorphous film.

These are errors of zone sampling in a band model. Electron correlation, self-consistency, spin–orbit coupling and lattice vibrations are left out, and the band energy is not a total energy. A doped film with a partly filled conduction band also falls outside the example: its occupation jumps at the Fermi surface, and the smooth filled-band function used here no longer describes it. The numerical output lists the values for both models.

## Computed values

```
shell: vector/a, members, length (angstrom), A(k*), zone mean
 1: 100   6   3.900   0.000  0.000
 2: 110  12   5.515   0.000  0.000
 3: 111   8   6.755   0.000  0.000
 4: 200   6   7.800  -6.000  0.000
 5: 210  24   8.721  -0.000  0.000
 6: 211  24   9.553   0.000  0.000
 7: 220  12  11.031  12.000  0.000
lattice constant a = 3.9 angstrom
each component of k* = 0.4028 1/angstrom
(1,1,0) wave at k*: -1.0; (1,-1,0): 1.0
D = 3.2 eV, pi hopping = 1.0 eV
D^2/4 + 4t^2 = 6.560 eV^2
its square root = 2.5612 eV
pi-bonded bands, per formula unit:
 F(k*) = -5.7675 eV
 zone mean of F = -5.5753 eV
 error of k* = -0.1922 eV = -0.00706 hartree
 relative error = 3.45 percent
 leading-order error = -0.1786 eV
 coefficient f_200 = 0.03397 eV
 fourth-shell part = -0.2038 eV
 (2,2,0) shell part = 0.0103 eV
 (4,0,0) vectors part = 0.0021 eV
 error of zone centre = 5.5753 eV
 error of shifted 4x4x4 mesh = -0.00210 eV
neglected effects, per formula unit:
 upper d level = 5.2 eV, sigma hopping = -2.0 eV
 k* error with sigma bonds = -0.5138 eV
 O-O hoppings = 0.4 and -0.1 eV
 k* error with O-O hopping too = -0.5194 eV
 full-model F(k*) = -12.6349 eV
 full-model zone mean = -12.1155 eV
 full-model f_100 = 1.73442 eV
 full-model f_110 = 0.06172 eV
 full-model f_111 = -0.00021 eV
 full-model f_200 = 0.09350 eV
 mirror-breaking change of O-O hopping = 20 percent
 one-point error, mirrors broken = -0.5100 eV
 four-point error, mirrors broken = -0.5197 eV
 leak from lost mirrors = 0.0097 eV
 full-model gap = 2.200 eV
 exp(-gap/2kT) at 300 K = 3.3e-19
```
